# Conductance Variance of a Metallic Wire from the DMPK Moment Hierarchy: a program that tests the result

```python
# RESULT UNDER TEST: for a phase-coherent wire with N channels obeying the
# Dorokhov-Mello-Pereyra-Kumar (DMPK) equation, the variance of g = sum T_n is
#   (2/(15 beta)) * (1 - (1+6s)/(1+s)^6)   for N -> infinity at fixed s,
# and so 2/(15 beta) in the metallic window 1 << s << N.
# Symbols: T_n transmission eigenvalues, lambda_n = (1-T_n)/T_n,
#   S_k = sum_n T_n^k, s = length / DMPK mean free path,
#   beta = 1, 2, 4 symmetry index, gamma = beta*N + 2 - beta,
#   conductance G = (2e^2/h) g  (for beta = 4 a Kramers pair counts once).
from collections import defaultdict
from fractions import Fraction
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy import constants as const


# ---------- moment hierarchy acting on polynomials in the S_k ----------
# A polynomial is a dict {(k1, k2, ...): coefficient} for products S_k1 S_k2...
def apply_hierarchy(poly, n_ch, beta):
    gamma = beta * n_ch + 2 - beta
    out = defaultdict(Fraction)
    for mono, coef in poly.items():
        c = coef / gamma

        def add(rest, new, weight):
            if weight != 0:
                out[tuple(sorted(rest + new))] += c * weight

        for i, k in enumerate(mono):
            rest = mono[:i] + mono[i + 1:]
            for j in range(1, k):
                add(rest, (j, k - j), beta * k)
            for j in range(1, k + 1):
                add(rest, (j, k + 1 - j), -beta * k)
            add(rest, (k,), (2 - beta) * k * (k - 1))
            add(rest, (k + 1,), -(2 - beta) * k * k)
            for m in range(i):
                q = mono[m]
                rest2 = mono[:m] + mono[m + 1:i] + mono[i + 1:]
                add(rest2, (k + q,), 4 * k * q)
                add(rest2, (k + q + 1,), -4 * k * q)
    return out


# Test: hierarchy against direct differentiation of the DMPK operator, N = 3
lam = sp.symbols("x1:4", positive=True)
point = dict(zip(lam, (sp.Rational(7, 3), sp.Rational(4, 5), sp.Rational(2, 7))))
t_point = [Fraction(3, 10), Fraction(5, 9), Fraction(7, 9)]
n_operator_tests = 0
for beta in (1, 2, 4):
    jac = ((lam[0] - lam[1]) * (lam[0] - lam[2]) * (lam[1] - lam[2]))**beta
    for mono in ((1,), (2,), (3,), (1, 1), (1, 2), (1, 1, 1)):
        func = sp.Integer(1)
        for k in mono:
            func *= sum((1 + x)**(-k) for x in lam)
        direct = sum(sp.diff(x * (1 + x) * jac * sp.diff(func, x), x)
                     for x in lam).subs(point) / jac.subs(point)
        direct = sp.Rational(2, 3 * beta + 2 - beta) * direct
        from_hierarchy = Fraction(0)
        for m, c in apply_hierarchy({mono: Fraction(1)}, 3, beta).items():
            for k in m:
                c *= sum(t**k for t in t_point)
            from_hierarchy += c
        assert Fraction(int(direct.p), int(direct.q)) == from_hierarchy
        n_operator_tests += 1

# ---------- closed forms of the large-N theory ----------
s_sym = sp.symbols("s")
u = 1 + s_sym
sigma2 = 2 / (3 * u) + 1 / (3 * u**4)
sigma3 = 8 / (15 * u) + 1 / (3 * u**4) - 1 / (5 * u**6) + 1 / (3 * u**7)
v_sym = sp.Rational(2, 15) * (1 - (1 + 6 * s_sym) / u**6)
shift_sym = -s_sym**3 / (3 * u**3)      # times (2-beta)/beta
ORDER = 8


def taylor_closed(expr):
    return [float(sp.diff(expr, s_sym, n).subs(s_sym, 0) / factorial(n))
            for n in range(ORDER + 1)]


def taylor_exact(mono, n_ch, beta):
    """Exact series in s of <product of S_k>, starting from all T_n = 1."""
    poly, series = {mono: Fraction(1)}, []
    for n in range(ORDER + 1):
        value = sum(c * n_ch**len(m) for m, c in poly.items())
        series.append(Fraction(value) / factorial(n))
        poly = apply_hierarchy(poly, n_ch, beta)
    return series


def mul(a, b):
    return [sum(a[j] * b[n - j] for j in range(n + 1)) for n in range(ORDER + 1)]


def max_gap(exact, closed):
    return max(abs(float(x) - y) for x, y in zip(exact, closed))


# Test: untruncated hierarchy at huge N against the closed forms
N_BIG = 10**9
ref_v, ref_shift = taylor_closed(v_sym), taylor_closed(shift_sym)
ref2, ref3 = taylor_closed(sigma2), taylor_closed(sigma3)
worst_var = worst_shift = worst_sigma = worst_third = worst_cov = 0.0
for beta in (1, 2, 4):
    m1 = taylor_exact((1,), N_BIG, beta)
    m2 = taylor_exact((2,), N_BIG, beta)
    m3 = taylor_exact((3,), N_BIG, beta)
    m11 = taylor_exact((1, 1), N_BIG, beta)
    m12 = taylor_exact((1, 2), N_BIG, beta)
    m111 = taylor_exact((1, 1, 1), N_BIG, beta)
    sq = mul(m1, m1)
    variance = [a - b for a, b in zip(m11, sq)]
    if beta == 1:
        var_series_beta1 = [float(x) for x in variance]
    worst_var = max(worst_var, max_gap(variance, [x / beta for x in ref_v]))
    mean_shift = [m1[n] - N_BIG * (-1)**n for n in range(ORDER + 1)]
    worst_shift = max(worst_shift, max_gap(
        mean_shift, [(2 - beta) / beta * x for x in ref_shift]))
    worst_sigma = max(worst_sigma, max_gap([x / N_BIG for x in m2], ref2),
                      max_gap([x / N_BIG for x in m3], ref3))
    third = [a - 3 * b + 2 * c for a, b, c in
             zip(m111, mul(m1, m11), mul(m1, sq))]
    worst_third = max(worst_third, max(abs(float(x)) for x in third))
    cov12 = [a - b for a, b in zip(m12, mul(m1, m2))]
    worst_cov = max(worst_cov, max(abs(float(x)) for x in cov12))
assert worst_var < 1e-4 and worst_shift < 1e-4 and worst_sigma < 1e-4
assert worst_third < 1e-3          # third central moment vanishes as N grows
assert worst_cov < 1e5             # covariance of S_1, S_2 does not grow with N


# ---------- microscopic wire: random slices, no DMPK equation used ----------
def v_over_beta(s, beta):
    return 2 / (15 * beta) * (1 - (1 + 6 * s) / (1 + s)**6)


def mean_g(s, n_ch, beta):
    return n_ch / (1 + s) - (2 - beta) / (3 * beta) * (s / (1 + s))**3


def root_series(x):
    """sqrt(1-x) by its power series; good when x is well below 1."""
    eye = np.eye(x.shape[-1])
    return eye - x @ (eye / 2 + x @ (eye / 8 + x @ (
        eye / 16 + x @ (5 * eye / 128 + 7 * x / 256))))


def root_exact(x):
    """sqrt(1-x) by diagonalization; needed when reflection is almost total."""
    w, vec = np.linalg.eigh(x)
    assert w.max() < 1
    return (vec * np.sqrt(1 - w)[:, None, :]) @ np.swapaxes(vec.conj(), 1, 2)


def simulate(beta, n_ch, n_samples, n_steps, ds, keep, rng, root):
    """Add slices to the wire; return samples of g at the chosen steps and
    the flux error per channel summed over all slices."""
    size = 2 * n_ch if beta == 4 else n_ch
    rho = ds / (1 + ds)            # mean reflection of a slice of length ds
    eye = np.eye(size)
    refl = np.zeros((n_samples, size, size), complex)
    saved, flux_error = {}, 0.0
    for step in range(1, n_steps + 1):
        z = (rng.standard_normal(refl.shape)
             + 1j * rng.standard_normal(refl.shape)) / sqrt(2)
        zt = np.swapaxes(z, 1, 2)
        if beta == 1:
            a = (z + zt) * sqrt(rho / (2 * (size + 1)))
        elif beta == 2:
            a = z * sqrt(rho / size)
        else:
            a = (z - zt) * sqrt(rho / (2 * (size - 1)))
        a_dag = np.ascontiguousarray(np.swapaxes(a.conj(), 1, 2))
        t_back = root(a @ a_dag)
        if beta == 2:
            t_forw = root(a_dag @ a)
        else:
            t_forw = np.ascontiguousarray(np.swapaxes(t_back, 1, 2))
        flux = np.sum(np.abs(t_back)**2 + np.abs(a)**2, axis=(1, 2)) / size
        flux_error += np.mean(np.abs(flux - 1))
        sign = -1 if beta == 4 else 1   # time reversal: S^T = -S for beta = 4
        inner = np.linalg.solve(eye + sign * (a_dag @ refl), t_forw)
        refl = a + sign * (t_back @ (refl @ inner))
        if step in keep:
            lost = np.sum(np.abs(refl)**2, axis=(1, 2))
            saved[step] = (size - lost) * n_ch / size
    return saved, flux_error


rng = np.random.default_rng(20)
DS = 0.1
mc_rows, worst_flux = [], 0.0
for beta, n_ch, n_samples in ((1, 12, 1800), (2, 12, 1800), (4, 8, 1000)):
    runs, flux_error = simulate(beta, n_ch, n_samples, 30, DS, (15, 30), rng,
                                root_series)
    worst_flux = max(worst_flux, flux_error)
    for step, g in runs.items():
        s = step * DS
        var, theory = g.var(ddof=1), v_over_beta(s, beta)
        # four standard errors of a variance plus a generous margin 1/N for
        # finite N (for beta = 2 the correction is much smaller, ~ 1/N^2)
        assert abs(var / theory - 1) < 4 * sqrt(2 / n_samples) + 1 / n_ch
        # finite slice length and next order in 1/N shift the mean slightly
        assert abs(g.mean() - mean_g(s, n_ch, beta)) < 0.07
        mc_rows.append((beta, n_ch, s, g.mean(), mean_g(s, n_ch, beta),
                        var, theory, theory * sqrt(2 / n_samples)))
assert worst_flux < 5e-3           # series error, summed over the whole wire

# Test: outside the metallic window (s >> N) the law must fail
N_LOC, STEPS_LOC, DS_LOC = 2, 300, 0.05
s_loc = STEPS_LOC * DS_LOC
runs, flux_loc = simulate(1, N_LOC, 500, STEPS_LOC, DS_LOC, (STEPS_LOC,), rng,
                          root_exact)
g_loc = runs[STEPS_LOC]
assert flux_loc < 1e-10
assert g_loc.min() > -1e-6 and g_loc.max() < N_LOC + 1e-6
assert g_loc.var() < 0.5 * v_over_beta(s_loc, 1)

print("TESTS OF THE DERIVATION")
print(f"operator identities checked exactly: {n_operator_tests}")
print(f"series order {ORDER}, N = {N_BIG:.0e}; largest coefficient gaps:")
print(f"  variance {worst_var:.1e}, mean shift {worst_shift:.1e}, "
      f"sigma2,3 {worst_sigma:.1e}")
print(f"  third central moment of g, largest coefficient {worst_third:.1e}")
print(f"  cov(S1,S2), largest coefficient {worst_cov:.1f}")
print("variance series, beta=1, coefficients of s^2..s^5:",
      " ".join(f"{x:.4f}" for x in var_series_beta1[2:6]))
print("RANDOM SLICES (g dimensionless; err = one standard error)")
print("beta  N   s    <g>    theory  var g   theory  err")
for r in mc_rows:
    print(f"{r[0]:3d} {r[1]:4d} {r[2]:4.1f} {r[3]:7.3f} {r[4]:7.3f}"
          f" {r[5]:7.4f} {r[6]:7.4f} {r[7]:7.4f}")
print(f"flux error per channel, whole wire: {worst_flux:.1e}")
print(f"localized wire beta=1 N={N_LOC} s={s_loc:.0f}: "
      f"<g> = {g_loc.mean():.4f}, var g = {g_loc.var():.5f}")
print("LARGE-N VARIANCE times beta:")
print("  " + ", ".join(f"s={s}: {v_over_beta(s, 1):.5f}"
                       for s in (0.5, 1, 2, 5, 10)))
print(f"  metallic limit 2/15 = {2 / 15:.5f}")

# ---------- worked example: model of a lithographic disordered metal wire ----
nm = 1e-9
k_fermi, width, height = 12 / nm, 20 * nm, 10 * nm
temperature = 0.05
l_phi, l_so = 2000 * nm, 1500 * nm      # assumed rough coherence lengths
G0 = 2 * const.e**2 / const.h
area = width * height
channels = round(k_fermi**2 * area / (4 * pi))
v_fermi = const.hbar * k_fermi / const.m_e
density = k_fermi**3 / (3 * pi**2)
mu_b = const.physical_constants["Bohr magneton"][0]
print("EXAMPLE: model metal wire")
print(f"kF = {k_fermi * nm:.1f} 1/nm, section {width / nm:.0f} nm x "
      f"{height / nm:.0f} nm, T = {temperature} K")
print(f"channels N = {channels}, Fermi velocity = {v_fermi:.3e} m/s")
print(f"conductance unit 2e^2/h = {G0 * 1e6:.3f} uS")
print(f"assumed: dephasing length {l_phi / nm:.0f} nm, "
      f"spin-orbit length {l_so / nm:.0f} nm")
neglected, rms_list = [], []
print("L(nm) ltr(nm) l(nm)    s    <g>    R(ohm)  rms G(uS) rms/mean(%)")
for length, l_tr in ((200 * nm, 10 * nm), (400 * nm, 10 * nm),
                     (400 * nm, 5 * nm)):
    drude_sigma = density * const.e**2 * l_tr / (const.m_e * v_fermi)
    # DMPK length from equality of N*l/L and the Drude conductance
    l_dmpk = drude_sigma / (G0 * k_fermi**2 / (4 * pi))
    s = length / l_dmpk
    g = mean_g(s, channels, 1)
    rms = sqrt(v_over_beta(s, 1))
    rms_list.append(rms)
    print(f"{length / nm:5.0f} {l_tr / nm:6.0f} {l_dmpk / nm:8.2f} {s:6.1f}"
          f" {g:7.2f} {1 / (g * G0):8.1f} {rms * G0 * 1e6:9.3f}"
          f" {100 * rms / g:9.3f}")
    diffusion = v_fermi * l_tr / 3
    e_c = pi**2 * const.hbar * diffusion / length**2
    b_flux = const.h / (const.e * width * length)
    neglected.append((length / nm, l_tr / nm, s / channels,
                      e_c / const.e * 1e6, const.k * temperature / e_c,
                      (length / l_phi)**2, (length / l_so)**2,
                      (width / length)**2, b_flux, 2 * mu_b * b_flux / e_c))
assert max(rms_list) / min(rms_list) - 1 < 1e-4
print(f"spread of rms over the three wires: "
      f"{max(rms_list) / min(rms_list) - 1:.1e}")
print("rms G in the metallic limit (uS): " + ", ".join(
    f"beta={b}: {sqrt(2 / (15 * b)) * G0 * 1e6:.2f}" for b in (1, 2, 4)))
print("NEGLECTED EFFECTS; Ec = pi^2 hbar D/L^2, B = one flux h/e in L*width")
for q in neglected:
    print(f"L={q[0]:.0f} nm, ltr={q[1]:.0f} nm: s/N={q[2]:.4f}, "
          f"Ec={q[3]:.1f} ueV, kT/Ec={q[4]:.4f}")
    print(f"  (L/Lphi)^2={q[5]:.3f}, (L/Lso)^2={q[6]:.3f}, "
          f"(W/L)^2={q[7]:.4f}, B={q[8]:.3f} T, Zeeman/Ec={q[9]:.3f}")
print("no test failed")
```

Printed output:

```
TESTS OF THE DERIVATION
operator identities checked exactly: 18
series order 8, N = 1e+09; largest coefficient gaps:
  variance 1.1e-06, mean shift 6.1e-08, sigma2,3 4.0e-06
  third central moment of g, largest coefficient 2.4e-05
  cov(S1,S2), largest coefficient 5646.7
variance series, beta=1, coefficients of s^2..s^5: 2.0000 -9.3333 28.0000 -67.2000
RANDOM SLICES (g dimensionless; err = one standard error)
beta  N   s    <g>    theory  var g   theory  err
  1   12  1.5   4.734   4.728  0.1264  0.1279  0.0043
  1   12  3.0   2.865   2.859  0.1296  0.1327  0.0044
  2   12  1.5   4.797   4.800  0.0621  0.0639  0.0021
  2   12  3.0   2.993   3.000  0.0732  0.0664  0.0022
  4    8  1.5   3.239   3.236  0.0329  0.0320  0.0014
  4    8  3.0   2.072   2.070  0.0356  0.0332  0.0015
flux error per channel, whole wire: 1.2e-04
localized wire beta=1 N=2 s=15: <g> = 0.0148, var g = 0.00354
LARGE-N VARIANCE times beta:
  s=0.5: 0.08651, s=1: 0.11875, s=2: 0.13096, s=5: 0.13324, s=10: 0.13333
  metallic limit 2/15 = 0.13333
EXAMPLE: model metal wire
kF = 12.0 1/nm, section 20 nm x 10 nm, T = 0.05 K
channels N = 2292, Fermi velocity = 1.389e+06 m/s
conductance unit 2e^2/h = 77.481 uS
assumed: dephasing length 2000 nm, spin-orbit length 1500 nm
L(nm) ltr(nm) l(nm)    s    <g>    R(ohm)  rms G(uS) rms/mean(%)
  200     10    13.33   15.0  142.98     90.3    28.292     0.255
  400     10    13.33   30.0   73.63    175.3    28.292     0.496
  400      5     6.67   60.0   37.26    346.4    28.292     0.980
spread of rms over the three wires: 2.7e-06
rms G in the metallic limit (uS): beta=1: 28.29, beta=2: 20.01, beta=4: 14.15
NEGLECTED EFFECTS; Ec = pi^2 hbar D/L^2, B = one flux h/e in L*width
L=200 nm, ltr=10 nm: s/N=0.0065, Ec=752.1 ueV, kT/Ec=0.0057
  (L/Lphi)^2=0.010, (L/Lso)^2=0.018, (W/L)^2=0.0100, B=1.034 T, Zeeman/Ec=0.159
L=400 nm, ltr=10 nm: s/N=0.0131, Ec=188.0 ueV, kT/Ec=0.0229
  (L/Lphi)^2=0.040, (L/Lso)^2=0.071, (W/L)^2=0.0025, B=0.517 T, Zeeman/Ec=0.318
L=400 nm, ltr=5 nm: s/N=0.0262, Ec=94.0 ueV, kT/Ec=0.0458
  (L/Lphi)^2=0.040, (L/Lso)^2=0.071, (W/L)^2=0.0025, B=0.517 T, Zeeman/Ec=0.637
no test failed
```
